# First-Arrival Relaxation of a Dipole by One-Dimensional Diffusing Defects: verification in Python

```python
"""
Result under test: a fixed dipole at x = 0 is relaxed by the first arrival of any
of the independent defects that diffuse on a line. With a Poisson initial set,
    S(t) = exp(-4 c sqrt(D t / pi)) = exp(-sqrt(t / tau)),  tau = pi / (16 c^2 D).
c: defects per length, both sides together; D: diffusion constant (variance 2 D t);
S: probability that no defect has arrived by time t.
Also tested: loss spectrum, nearest-defect law, and corrections for hop length,
defect lifetime and hard-core defect length.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import csr_matrix
from scipy.sparse.linalg import expm_multiply
from scipy.special import erf, erfc, erfcx, wofz

rng = np.random.default_rng(12345)


def swept_length(D, t):
    """Mean number of arrivals divided by c."""
    return 4 * np.sqrt(D * t / np.pi)


def survival(c, D, t):
    return np.exp(-c * swept_length(D, t))


def lifetime_exponent(c, D, t, life):
    """Mean number of arrivals when defects die and are reborn at fixed density."""
    z = np.sqrt(t / life)
    return 2 * c * np.sqrt(D * life) * (
        (z**2 + 0.5) * erf(z) + z * np.exp(-z**2) / np.sqrt(np.pi))


def nearest_only(c, D, t):
    return erfcx(2 * c * np.sqrt(D * t))


def susceptibility(w):
    """Normalized response at w = omega * tau; the loss is minus its imaginary part."""
    y = 1 / (2 * np.sqrt(1j * w))
    return np.sqrt(np.pi) * y * wofz(1j * y)


def loss(w):
    return -susceptibility(w).imag


# --- Single-defect arrival from a lattice generator (D = 1, t = 1) ---
h, n_sites = 0.02, 600
hop = 1 / h**2
diagonal = np.full(n_sites, -2 * hop)
diagonal[-1] = -hop                      # reflecting far end, absorbing site 0
eigval, eigvec = eigh_tridiagonal(diagonal, np.full(n_sites - 1, hop))
ones = np.ones(n_sites)
arrived = 1 - eigvec @ (np.exp(eigval) * (eigvec.T @ ones))
x_sites = h * np.arange(1, n_sites + 1)
err_arrival = np.max(np.abs(arrived - erfc(x_sites / 2)))
assert err_arrival < 5e-4

# --- Swept length: quadrature, and lattice sum with the hop-length correction ---
integral = 2 * quad(lambda x: erfc(x / 2), 0, 30)[0]
assert abs(integral - swept_length(1, 1)) < 1e-8
lattice_swept = 2 * h * arrived.sum()
err_hop = abs(lattice_swept - (swept_length(1, 1) - h))
assert err_hop < 5e-4                    # much smaller than the correction h
# initial lattice hazard per unit c, from a very short time
t_short = 1e-4 * h**2
early = 1 - eigvec @ (np.exp(eigval * t_short) * (eigvec.T @ ones))
assert abs(2 * h * early.sum() / t_short / (2 / h) - 1) < 1e-3

# --- Complete law: random walks of a Poisson population (D = 1/2 per step) ---
replicas, half_width, c_mc = 20000, 100, 0.03
counts = rng.poisson(c_mc * 2 * half_width, replicas)
owner = np.repeat(np.arange(replicas), counts)
position = rng.integers(1, half_width + 1, owner.size).astype(np.int16)
position *= (2 * rng.integers(0, 2, owner.size) - 1).astype(np.int16)
hit = np.zeros(owner.size, dtype=bool)
mc_rows = []
for step in range(1, 401):
    position += 2 * rng.integers(0, 2, owner.size, dtype=np.int8) - 1
    hit |= position == 0
    if step in (100, 400):
        relaxed = np.bincount(owner[hit], minlength=replicas) > 0
        simulated = 1 - relaxed.mean()
        predicted = np.exp(-c_mc * (swept_length(0.5, step) - 1))
        mc_rows.append((step, simulated, predicted))
        # four standard errors of the sample, plus the small lattice remainder
        assert abs(simulated - predicted) < 4 * 0.5 / np.sqrt(replicas) + 0.001

# --- Only the initially nearest defect ---
near_quad = quad(lambda x: 2 * 0.7 * np.exp(-1.4 * x) * erf(x / 2), 0, 40)[0]
assert abs(near_quad - nearest_only(0.7, 1, 1)) < 1e-8

# --- Defect lifetime: lattice reaction-diffusion with deaths and births ---
life_test = 0.5
decay = eigval - 1 / life_test
steady = eigvec @ ((eigvec.T @ (ones / life_test)) / (-decay))
transient = eigvec.T @ (ones - steady)
time_integral = steady[0] + eigvec[0] @ (np.expm1(decay) / decay * transient)
# arrivals from both sides, plus defects present or born on the dipole site itself
lattice_arrivals = 2 * hop * h * time_integral + h * (1 + 1 / life_test)
err_life = abs(lattice_arrivals - lifetime_exponent(1, 1, 1, life_test))
assert err_life < 2e-3
late_rate = (lifetime_exponent(1, 1, 21, 0.5) - lifetime_exponent(1, 1, 20, 0.5))
assert abs(late_rate - 2 / np.sqrt(0.5)) < 1e-8

# --- Hard-core defects: two rods on one side, exclusion master equation ---
g, n_grid, m = 0.1, 100, 10
index = {}
for i in range(1, n_grid - m + 1):
    for j in range(i + m, n_grid + 1):
        index[(i, j)] = len(index)
rows, cols, vals = [], [], []
for (i, j), k in index.items():
    for target in ((i - 1, j), (i + 1, j), (i, j - 1), (i, j + 1)):
        if target in index:
            rows += [k, k]
            cols += [index[target], k]
            vals += [1 / g**2, -1 / g**2]
        elif target[0] == 0:             # arrival at the dipole
            rows.append(k)
            cols.append(k)
            vals.append(-1 / g**2)
generator = csr_matrix((vals, (rows, cols)), shape=(len(index), len(index)))
alive = expm_multiply(generator, np.ones(len(index)))
rods_lattice = alive[index[(10, 30)]]
rod_length = (m - 0.5) * g               # reflecting plane lies half a cell inside
rods_mapped = erf(0.5) * erf((3 - rod_length) / 2)
assert abs(rods_lattice - rods_mapped) < 0.01    # first-order grid error at contact
assert abs(rods_lattice - erf(0.5) * erf(1.5)) > 0.03    # unmapped points must fail

# --- Gaps between hard rods: rejection sampling of 4 unit rods on a ring of 10 ---
others = np.sort(rng.uniform(0, 10, (300000, 3)), axis=1)
edges = np.hstack([np.zeros((300000, 1)), others, np.full((300000, 1), 10.0)])
spacing = np.diff(edges, axis=1)
gaps = spacing[np.all(spacing >= 1, axis=1), 0] - 1
for gap in (0.5, 1.5, 3.0):
    assert abs(np.mean(gaps > gap) - (1 - gap / 6)**3) < 0.01
# the many-rod limit of the same formula is exponential with density c/(1-cb)
assert abs((1 - 1.5 / 6e5)**(4e5 - 1) - np.exp(-1.5 * 0.4 / (1 - 0.4))) < 1e-5

# --- Mean time and loss spectrum from the definition ---
mean_ratio = quad(lambda u: 2 * u * np.exp(-u), 0, 60)[0]
mean_direct = quad(lambda t: survival(1, 1, t), 0, np.inf, limit=200)[0]
assert abs(mean_direct / (np.pi / 16) - mean_ratio) < 1e-5
for w in (0.1, 0.7, 5.0):
    real = quad(lambda u: np.exp(-u) * np.cos(w * u * u), 0, 30, limit=2000)[0]
    imag = quad(lambda u: np.exp(-u) * np.sin(w * u * u), 0, 30, limit=2000)[0]
    assert abs(real - 1j * imag - susceptibility(w)) < 1e-6

# --- Worked example: rough values for an amorphous polar polymer ---
T, c, D_cm = 330.0, 0.05, 1e-9
D = D_cm * 1e14                          # nm^2/s
a, b, life, chain = 0.25, 1.0, 5e-3, 500.0
E_app, dipole_debye, field_MV = 2.0, 2.0, 0.01
tau = np.pi / (16 * c**2 * D)
assert abs(survival(c, D, tau) - np.exp(-1)) < 1e-12
peak = minimize_scalar(lambda q: -loss(np.exp(q)), bounds=(-3, 3), method="bounded",
                       options={"xatol": 1e-9})
w_peak, top = np.exp(peak.x), -peak.fun
low = brentq(lambda q: loss(10**q) - top / 2, -4, np.log10(w_peak))
high = brentq(lambda q: loss(10**q) - top / 2, np.log10(w_peak), 5)
debye_width = np.log10((2 + np.sqrt(3)) / (2 - np.sqrt(3)))
reach = np.sqrt(4 * D * tau)
c_rod = c / (1 - c * b)
tau_rod = np.pi / (16 * c_rod**2 * D)
end_fraction = 2 * reach / chain
end_survival = np.exp(-c * swept_length(D, tau) / 2)
k_eV = const.k / const.e
tau_1K = np.exp(E_app / k_eV * (1 / T - 1 / (T + 1)))
dipole = dipole_debye * 1e-21 / const.c
alignment = dipole * field_MV * 1e8 / (const.k * T)

print("TESTS")
print(f"largest error of arrival probability: {err_arrival:.1e}")
print(f"swept length, D=t=1, quadrature: {integral:.6f}")
print(f"swept length, D=t=1, formula: {swept_length(1, 1):.6f}")
print(f"lattice swept length, hop {h}: {lattice_swept:.5f}")
for step, simulated, predicted in mc_rows:
    print(f"walks, {step} steps: simulated {simulated:.4f}, law {predicted:.4f}")
print(f"lifetime test: lattice {lattice_arrivals:.4f}, "
      f"formula {lifetime_exponent(1, 1, 1, life_test):.4f}")
print(f"two rods: lattice {rods_lattice:.4f}, mapped {rods_mapped:.4f}")
print("EXAMPLE INPUTS (rough)")
print(f"temperature: {T:.0f} K")
print(f"defect density c: {c} per nm; mean spacing {1 / c:.0f} nm")
print(f"diffusion constant D: {D_cm:.1e} cm2/s = {D:.1e} nm2/s")
print(f"hop length {a} nm; defect length {b} nm")
print(f"defect lifetime {life * 1e3:.1f} ms; chain length {chain:.0f} nm")
print("EXAMPLE RESULTS")
print(f"relaxation time tau: {tau * 1e3:.4f} ms = {tau:.3e} s")
print(f"mean relaxation time: {mean_ratio * tau * 1e3:.4f} ms")
print(f"diffusion reach sqrt(4 D tau): {reach:.2f} nm")
for ratio in (0.01, 0.1, 1, 10):
    t = ratio * tau
    print(f"t = {t * 1e3:.5f} ms ({ratio} tau): S = {survival(c, D, t):.5f}, "
          f"nearest only {nearest_only(c, D, t):.5f}")
print(f"loss peak: omega tau = {w_peak:.4f}, height {top:.4f} of the strength")
print(f"loss peak frequency: {w_peak / (2 * np.pi * tau):.1f} Hz")
print(f"full width at half height: {high - low:.3f} decades")
print(f"Debye width: {debye_width:.3f} decades; Debye height 0.5")
print("NEGLECTED EFFECTS")
print(f"hop time a^2/D: {a * a / D * 1e6:.3f} us")
print(f"initial hazard 2cD/a: {2 * c * D / a:.3e} per s")
print(f"S(tau) with hop correction: {np.exp(-1 + c * a):.5f}")
for ratio in (1, 10):
    N = lifetime_exponent(c, D, ratio * tau, life)
    print(f"finite lifetime, t = {ratio} tau: exponent {N:.4f}, S = {np.exp(-N):.5f}")
print(f"late exponential rate: {2 * c * np.sqrt(D / life):.1f} per s")
print(f"hard-core density: {c_rod:.5f} per nm; tau {tau_rod * 1e3:.4f} ms")
print(f"dipoles within reach of a chain end: {100 * end_fraction:.1f} %")
print(f"S(tau) for a dipole at a chain end: {end_survival:.4f}")
print(f"mean number of defects per chain: {c * chain:.0f}")
print(f"apparent activation energy: {E_app} eV")
print(f"tau ratio for an error of 1 K: {tau_1K:.3f}")
print(f"dipole {dipole_debye} debye in {field_MV} MV/cm: muE/kT = {alignment:.2e}")
print("finished without a failed check")
```

It prints:

```
TESTS
largest error of arrival probability: 5.4e-06
swept length, D=t=1, quadrature: 2.256758
swept length, D=t=1, formula: 2.256758
lattice swept length, hop 0.02: 2.23681
walks, 100 steps: simulated 0.6379, law 0.6384
walks, 400 steps: simulated 0.3953, law 0.3956
lifetime test: lattice 3.5279, formula 3.5274
two rods: lattice 0.4460, mapped 0.4439
EXAMPLE INPUTS (rough)
temperature: 330 K
defect density c: 0.05 per nm; mean spacing 20 nm
diffusion constant D: 1.0e-09 cm2/s = 1.0e+05 nm2/s
hop length 0.25 nm; defect length 1.0 nm
defect lifetime 5.0 ms; chain length 500 nm
EXAMPLE RESULTS
relaxation time tau: 0.7854 ms = 7.854e-04 s
mean relaxation time: 1.5708 ms
diffusion reach sqrt(4 D tau): 17.72 nm
t = 0.00785 ms (0.01 tau): S = 0.90484, nearest only 0.90736
t = 0.07854 ms (0.1 tau): S = 0.72889, nearest only 0.74839
t = 0.78540 ms (1 tau): S = 0.36788, nearest only 0.46079
t = 7.85398 ms (10 tau): S = 0.04233, nearest only 0.19040
loss peak: omega tau = 0.7370, height 0.2735 of the strength
loss peak frequency: 149.3 Hz
full width at half height: 2.189 decades
Debye width: 1.144 decades; Debye height 0.5
NEGLECTED EFFECTS
hop time a^2/D: 0.625 us
initial hazard 2cD/a: 4.000e+04 per s
S(tau) with hop correction: 0.37251
finite lifetime, t = 1 tau: exponent 1.0516, S = 0.34939
finite lifetime, t = 10 tau: exponent 4.6057, S = 0.00999
late exponential rate: 447.2 per s
hard-core density: 0.05263 per nm; tau 0.7088 ms
dipoles within reach of a chain end: 7.1 %
S(tau) for a dipole at a chain end: 0.6065
mean number of defects per chain: 25
apparent activation energy: 2.0 eV
tau ratio for an error of 1 K: 1.237
dipole 2.0 debye in 0.01 MV/cm: muE/kT = 1.46e-03
finished without a failed check
```
